# Conduction Loss While a Transistor Recovers from Current Collapse: test program

```python
"""Conduction loss during recovery from current collapse.

Result under test: for constant current and
    R(t) = R0 * (1 + A*exp(-t/tau)),
the loss over a pulse tp, divided by I^2*R0*tp, is
    1 + A*(tau/tp)*(1 - exp(-tp/tau)).
R0: trap-free resistance; A: initial fractional excess resistance;
tau: recovery lifetime; tp: pulse length; I: current.
For A=0.5, tau=10 us, tp=5 us the extra loss is about 39 percent.
Other tests size effects left out of this model. Device and material
parameters are round, rough values for a GaN-on-silicon power transistor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

# Pulse and device inputs
A = 0.5
tau = 10.0                    # us
tp = 5.0                      # us
R0 = 50.0                     # mOhm
current = 20.0                # A
x = tp / tau


def mean_excess(amplitude, lifetime, pulse):
    ratio = pulse / lifetime
    return amplitude * (-np.expm1(-ratio)) / ratio


excess = mean_excess(A, tau, tp)

# Main result: integrate trap occupation and dissipated energy together.
# A^2 * mOhm * us = 1e-3 uJ.
def trap_and_energy(time, state):
    occupation, energy = state
    resistance = R0 * (1 + A * occupation)
    return [-occupation / tau, current**2 * resistance * 1e-3]


pulse_solution = solve_ivp(trap_and_energy, (0, tp), [1.0, 0.0],
                           rtol=1e-10, atol=1e-12)
loss = pulse_solution.y[1, -1]
loss_free = current**2 * R0 * tp * 1e-3
assert abs(loss / loss_free - (1 + excess)) < 1e-8
assert round(100 * excess) == 39

# Convexity bracket and limiting pulse lengths
midpoint = A * np.exp(-x / 2)
end_average = A * (1 + np.exp(-x)) / 2
direct_mean = quad(lambda t: A * np.exp(-t / tau), 0, tp)[0] / tp
assert midpoint < direct_mean < end_average
short = quad(lambda t: A * np.exp(-t / tau), 0, 0.001 * tau)[0]
assert abs(short / (0.001 * tau) - A) < 0.001 * A
long_pulse = 100 * tau
long_area = quad(lambda t: A * np.exp(-t / tau), 0, long_pulse,
                 points=[tau, 10 * tau])[0]
assert abs(long_area / long_pulse - A * tau / long_pulse) < 1e-9

# Constant voltage instead of constant current
voltage_ratio = np.log((np.exp(x) + A) / (1 + A)) / x
voltage_direct = quad(lambda u: 1 / (1 + A * np.exp(-u)), 0, x)[0] / x
assert abs(voltage_ratio - voltage_direct) < 1e-10
assert voltage_ratio < 1

# Exponential trapped charge, with resistance inverse to free charge
fraction = A / (1 + A)
charge_excess = np.log((1 - fraction * np.exp(-x)) / (1 - fraction)) / x
charge_direct = quad(lambda u: 1 / (1 - fraction * np.exp(-u)) - 1,
                     0, x)[0] / x
assert abs(charge_excess - charge_direct) < 1e-10

# Spread of lifetimes represented by a stretched exponential
root_x = np.sqrt(x)
stretched_excess = 2 * A * (1 - (1 + root_x) * np.exp(-root_x)) / x
stretched_direct = A * quad(lambda u: np.exp(-np.sqrt(u)), 0, x)[0] / x
assert abs(stretched_excess - stretched_direct) < 1e-8

# Thermal emission and temperature of use; SI units inside this section
temperature = 300.0           # K
hot_temperature = 375.0       # K
mass_ratio = 0.2
mass = mass_ratio * const.m_e
cross_section_cm2 = 1e-15
cross_section = cross_section_cm2 * 1e-4


def emission_prefactor(temp):
    thermal_energy = const.k * temp
    speed = np.sqrt(8 * thermal_energy / (np.pi * mass))
    density = 2 * (2 * np.pi * mass * thermal_energy / const.h**2)**1.5
    return cross_section * speed * density


depth_J = const.k * temperature * np.log(
    emission_prefactor(temperature) * tau * 1e-6)
depth = depth_J / const.e


def lifetime_at(temp):
    rate = emission_prefactor(temp) * np.exp(-depth_J / (const.k * temp))
    return 1e6 / rate


def balance_integrand(energy_ratio, temp):
    energy = energy_ratio * const.k * temp
    speed = np.sqrt(2 * energy / mass)
    states = (2 * mass / const.hbar**2)**1.5 * np.sqrt(energy)
    states /= 2 * np.pi**2
    return (cross_section * speed * states * const.k * temp
            * np.exp(-energy_ratio))


for temp in (temperature, hot_temperature):
    integral = quad(balance_integrand, 0, 60, args=(temp,))[0]
    direct_rate = integral * np.exp(-depth_J / (const.k * temp))
    assert abs(direct_rate * lifetime_at(temp) * 1e-6 - 1) < 1e-7
hot_lifetime = lifetime_at(hot_temperature)
hot_excess = mean_excess(A, hot_lifetime, tp)
assert hot_excess < excess

# Self-heating: constant initial power on a silicon half-space
specific_resistance = 3.0     # mOhm cm2
area = specific_resistance / R0
conductivity = 1.5            # W/(cm K)
heat_capacity = 1.66          # J/(cm3 K)
initial_power = current**2 * R0 * (1 + A) * 1e-3
flux = initial_power / area
pulse_seconds = tp * 1e-6
temperature_rise = 2 * flux * np.sqrt(
    pulse_seconds / (np.pi * conductivity * heat_capacity))

cell = 0.5e-4                 # cm
cells = 400
diffusivity = conductivity / heat_capacity
steps = int(np.ceil(pulse_seconds * diffusivity / (0.4 * cell**2)))
time_step = pulse_seconds / steps
profile = np.zeros(cells)
edge_flux = np.zeros(cells + 1)
edge_flux[0] = flux
for _ in range(steps):
    edge_flux[1:-1] = -conductivity * np.diff(profile) / cell
    profile += time_step * (edge_flux[:-1] - edge_flux[1:]) / (
        heat_capacity * cell)
surface_rise = profile[0] + flux * cell / (2 * conductivity)
# One percent allows for the finite spatial grid.
assert abs(surface_rise / temperature_rise - 1) < 0.01

mobility_exponent = 2.3
resistance_rise = (1 + temperature_rise / temperature)**mobility_exponent - 1
warmed_lifetime = lifetime_at(temperature + temperature_rise)
warmed_excess = mean_excess(A, warmed_lifetime, tp)

# Tunnelling-assisted emission, evaluated in atomic units
sheet_density = 8e12          # cm^-2
permittivity = 9.0
trapped_density = fraction * sheet_density
trap_field = const.e * trapped_density * 1e4 / (
    const.epsilon_0 * permittivity)
field_au = trap_field / const.physical_constants[
    'atomic unit of electric field'][0]
hartree = const.physical_constants['Hartree energy'][0]
thermal_au = const.k * temperature / hartree
depth_au = depth_J / hartree
tunnel_exponent = field_au**2 / (24 * mass_ratio * thermal_au**3)


def negative_gain(barrier):
    width = barrier / field_au
    action = 2 * quad(lambda z: np.sqrt(max(
        0.0, 2 * mass_ratio * (barrier - field_au * z))), 0, width)[0]
    return action - barrier / thermal_au


best = minimize_scalar(negative_gain, bounds=(1e-6, depth_au),
                       method='bounded', options={'xatol': 1e-9})
assert abs(-best.fun / tunnel_exponent - 1) < 1e-5
assert best.x < 0.99 * depth_au
best_barrier = best.x * hartree / const.e


def tunnel_decay(time, state):
    remaining, area_under_decay = state
    rate = np.exp(tunnel_exponent * (remaining**2 - 1)) / tau
    return [-remaining * rate, remaining]


tunnel_solution = solve_ivp(tunnel_decay, (0, tp), [1.0, 0.0],
                            rtol=1e-10, atol=1e-12)
remaining_end, decay_area = tunnel_solution.y[:, -1]
tunnel_excess = A * decay_area / tp
elapsed = tau * quad(lambda s: np.exp(
    tunnel_exponent * (1 - s**2)) / s, remaining_end, 1)[0]
area_direct = tau * quad(lambda s: np.exp(
    tunnel_exponent * (1 - s**2)), remaining_end, 1)[0]
assert abs(elapsed - tp) < 1e-6
assert abs(area_direct - decay_area) < 1e-6
assert tunnel_excess > excess

# Average on-state field compared with rough breakdown strength
drift_length = 15.0           # um
breakdown_field = 3.0         # MV/cm
initial_voltage = current * R0 * (1 + A) * 1e-3
on_field = initial_voltage / (drift_length * 1e-4) * 1e-6
assert on_field < 0.01 * breakdown_field

extra_loss = loss - loss_free
extra_loss_eV = extra_loss * 1e-6 / const.e

print(f"Initial excess resistance: {100*A:.1f} %")
print(f"Recovery lifetime: {tau:.1f} us")
print(f"Pulse length: {tp:.1f} us")
print(f"Pulse length / lifetime: {x:.3f}")
print(f"exp(-pulse/lifetime): {np.exp(-x):.5f}")
print(f"Trap-free resistance: {R0:.1f} mOhm")
print(f"Current: {current:.1f} A")
print(f"Initial resistance: {R0*(1+A):.2f} mOhm")
print(f"Final resistance: {R0*(1+A*np.exp(-x)):.2f} mOhm")
print(f"Final excess resistance: {100*A*np.exp(-x):.2f} %")
print(f"Trap-free loss: {loss_free:.2f} uJ")
print(f"Loss with traps: {loss:.2f} uJ")
print(f"Extra loss: {extra_loss:.2f} uJ")
print(f"Extra loss converted: {extra_loss_eV:.3e} eV")
print(f"Loss ratio: {loss/loss_free:.5f}")
print(f"Extra loss, percent: {100*excess:.2f} %")
print(f"Midpoint estimate of excess: {100*midpoint:.2f} %")
print(f"End-average estimate of excess: {100*end_average:.2f} %")
print(f"Constant-voltage loss ratio: {voltage_ratio:.4f}")
print(f"Initially trapped channel fraction: {fraction:.4f}")
print(f"Charge-control excess loss: {100*charge_excess:.2f} %")
print(f"Stretched-decay excess loss: {100*stretched_excess:.2f} %")
print(f"Reference temperature: {temperature:.1f} K")
print(f"Hot-device temperature: {hot_temperature:.1f} K")
print(f"Electron mass / free mass: {mass_ratio:.2f}")
print(f"Capture cross-section: {cross_section_cm2:.1e} cm2")
print(f"Effective trap depth: {depth:.3f} eV")
print(f"Hot-device lifetime: {hot_lifetime:.3f} us")
print(f"Hot-device excess loss: {100*hot_excess:.2f} %")
print(f"Specific on-resistance: {specific_resistance:.1f} mOhm cm2")
print(f"Active area: {area:.3f} cm2")
print(f"Thermal conductivity: {conductivity:.2f} W/(cm K)")
print(f"Volumetric heat capacity: {heat_capacity:.2f} J/(cm3 K)")
print(f"Initial power: {initial_power:.1f} W")
print(f"Initial heat flux: {flux:.1f} W/cm2")
print(f"Surface temperature rise: {temperature_rise:.3f} K")
print(f"Resistance temperature exponent: {mobility_exponent:.1f}")
print(f"Resistance rise from heating: {100*resistance_rise:.2f} %")
print(f"Lifetime at warmed surface: {warmed_lifetime:.3f} us")
print(f"Excess using warmed lifetime: {100*warmed_excess:.2f} %")
print(f"Channel sheet density: {sheet_density:.2e} cm^-2")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Trapped sheet density: {trapped_density:.3e} cm^-2")
print(f"Peak trap field: {trap_field*1e-8:.3f} MV/cm")
print(f"Tunnelling rate exponent: {tunnel_exponent:.3f}")
print(f"Optimal tunnelling barrier: {best_barrier:.3f} eV")
print(f"Remaining charge with tunnelling: {remaining_end:.4f}")
print(f"Excess loss with tunnelling: {100*tunnel_excess:.2f} %")
print(f"Drift length: {drift_length:.1f} um")
print(f"Initial on-state voltage: {initial_voltage:.2f} V")
print(f"Average on-state field: {on_field:.5f} MV/cm")
print(f"Rough breakdown field: {breakdown_field:.1f} MV/cm")
print("all tests passed")
```

It prints:

```
Initial excess resistance: 50.0 %
Recovery lifetime: 10.0 us
Pulse length: 5.0 us
Pulse length / lifetime: 0.500
exp(-pulse/lifetime): 0.60653
Trap-free resistance: 50.0 mOhm
Current: 20.0 A
Initial resistance: 75.00 mOhm
Final resistance: 65.16 mOhm
Final excess resistance: 30.33 %
Trap-free loss: 100.00 uJ
Loss with traps: 139.35 uJ
Extra loss: 39.35 uJ
Extra loss converted: 2.456e+14 eV
Loss ratio: 1.39347
Extra loss, percent: 39.35 %
Midpoint estimate of excess: 38.94 %
End-average estimate of excess: 40.16 %
Constant-voltage loss ratio: 0.7188
Initially trapped channel fraction: 0.3333
Charge-control excess loss: 35.92 %
Stretched-decay excess loss: 31.66 %
Reference temperature: 300.0 K
Hot-device temperature: 375.0 K
Electron mass / free mass: 0.20
Capture cross-section: 1.0e-15 cm2
Effective trap depth: 0.341 eV
Hot-device lifetime: 0.457 us
Hot-device excess loss: 4.57 %
Specific on-resistance: 3.0 mOhm cm2
Active area: 0.060 cm2
Thermal conductivity: 1.50 W/(cm K)
Volumetric heat capacity: 1.66 J/(cm3 K)
Initial power: 30.0 W
Initial heat flux: 500.0 W/cm2
Surface temperature rise: 0.799 K
Resistance temperature exponent: 2.3
Resistance rise from heating: 0.61 %
Lifetime at warmed surface: 9.604 us
Excess using warmed lifetime: 38.98 %
Channel sheet density: 8.00e+12 cm^-2
Relative permittivity: 9.0
Trapped sheet density: 2.667e+12 cm^-2
Peak trap field: 0.536 MV/cm
Tunnelling rate exponent: 2.641
Optimal tunnelling barrier: 0.205 eV
Remaining charge with tunnelling: 0.7677
Excess loss with tunnelling: 42.93 %
Drift length: 15.0 um
Initial on-state voltage: 1.50 V
Average on-state field: 0.00100 MV/cm
Rough breakdown field: 3.0 MV/cm
all tests passed
```
